# GaAs Well Width at the Gamma–X Crossing with AlAs Barriers: a numerical check

```python
"""
Width of a GaAs well whose lowest Gamma electron level meets the AlAs X edge.
Result under test (energies from the GaAs Gamma minimum):
    L_finite = (2/k) arctan(m_w*kappa/(m_b*k)),   L_hard = pi/k
    k = sqrt(2 m_w E)/hbar,  kappa = sqrt(2 m_b (V-E))/hbar
E: AlAs X edge, V: AlAs Gamma edge, m_w and m_b: Gamma masses in the well
and barrier. The tests diagonalize discretized one-band and two-band
Hamiltonians. Units inside: eV, nm, free-electron masses.
Material parameters are rough typical low-temperature values.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

# hbar^2/(2 m_0) in eV nm^2
C = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
GAP_W, GAP_B, GAP_X, VBO = 1.52, 3.10, 2.24, 0.53
MW, MB = 0.067, 0.15
V = GAP_B - GAP_W - VBO
EX = GAP_X - GAP_W - VBO
MONOLAYER = 0.5653 / 2
assert abs(V - 1.05) < 1e-10 and abs(EX - 0.19) < 1e-10


def wave_numbers(energy, barrier, mw, mb):
    return np.sqrt(mw * energy / C), np.sqrt(mb * (barrier - energy) / C)


def matched_width(energy=EX, barrier=V, mw=MW, mb=MB):
    k, kappa = wave_numbers(energy, barrier, mw, mb)
    return 2 / k * np.arctan(mw * kappa / (mb * k))


def layers(width, cells, hard=False):
    """Cell size and a mask that is True in the well cells."""
    h = width / cells
    outer = 0 if hard else int(np.ceil(6.0 / h))
    inside = np.zeros(cells + 2 * outer, dtype=bool)
    inside[outer:outer + cells] = True
    return h, inside


def ground(width, mw=MW, mb=MB, cells=200, hard=False, field=0.0):
    """Lowest level and barrier probability of the variable-mass equation."""
    h, inside = layers(width, cells, hard)
    hop = C / (np.where(inside, mw, mb) * h**2)
    pot = np.where(inside, 0.0, V)
    z = (np.arange(1, len(inside)) - len(inside) / 2) * h
    diagonal = hop[:-1] + hop[1:] + (pot[:-1] + pot[1:]) / 2 + field * z
    val, vec = eigh_tridiagonal(diagonal, -hop[1:-1], select='i',
                                select_range=(0, 0))
    density = np.pad(vec[:, 0]**2, 1)
    cell_density = (density[:-1] + density[1:]) / 2
    return val[0], cell_density[~inside].sum() / cell_density.sum()


def numerical_width(cells, hard=False):
    return brentq(lambda w: ground(w, cells=cells, hard=hard)[0] - EX,
                  2.0, 7.0, xtol=1e-9)


def two_band_level(width, cells):
    """Lowest conduction level of a staggered two-band Hamiltonian.
    Conduction amplitudes sit on nodes and valence amplitudes on cells."""
    h, inside = layers(width, cells)
    ec = np.where(inside, 0.0, V)
    ev = np.where(inside, -GAP_W, V - GAP_B)
    coupling = np.sqrt(C * np.where(inside, GAP_W / MW, GAP_B / MB)) / h
    n = len(inside)
    diagonal = np.empty(2 * n - 1)
    diagonal[0::2] = ev
    diagonal[1::2] = (ec[:-1] + ec[1:]) / 2
    off = np.empty(2 * n - 2)
    off[0::2] = coupling[:-1]
    off[1::2] = -coupling[1:]
    levels = eigh_tridiagonal(diagonal, off, eigvals_only=True, select='v',
                              select_range=(-1.0, 0.8))
    return levels.min()


# Main widths, and the same widths by root search on the discretized problem
k, kappa = wave_numbers(EX, V, MW, MB)
t = MW * kappa / (MB * k)
L_hard = np.pi / k
L = matched_width()
L_equal = matched_width(mb=MW)
L_coarse, L_num = numerical_width(200), numerical_width(400)
L_hard_num = numerical_width(400, hard=True)
assert abs(L_num - L) < 1e-3
assert abs(L_hard_num - L_hard) < 1e-3
assert abs(ground(L_equal, mb=MW, cells=400)[0] - EX) < 1e-4
assert abs(matched_width(barrier=1e8) - L_hard) < 1e-3

# Penetration, slope, barrier probability, single crossing
delta = np.arctan(MB * k / (MW * kappa)) / k
assert abs(L_hard_num - L_num - 2 * delta) < 2e-3
dL_dE = -L / (2 * EX) - t * V / (k * (1 + t**2) * EX * (V - EX))
slope = 1 / dL_dE
step = 0.02
slope_num = (ground(L + step)[0] - ground(L - step)[0]) / (2 * step)
assert abs(slope_num - slope) < 3e-4
p_out = np.cos(k * L / 2)**2 / kappa
p_in = L / 2 + np.sin(k * L) / (2 * k)
p_barrier = p_out / (p_in + p_out)
assert abs(ground(L, cells=400)[1] - p_barrier) < 1e-3
scan = [ground(w)[0] for w in np.linspace(1.0, 8.0, 15)]
assert np.all(np.diff(scan) < 0) and scan[0] > EX > scan[-1]

# Whole-monolayer wells on either side of the crossing
n_low = int(np.floor(L / MONOLAYER))
E_low = ground(n_low * MONOLAYER, cells=400)[0]
E_high = ground((n_low + 1) * MONOLAYER, cells=400)[0]
assert E_low > EX > E_high
E_hard_at_L = C * np.pi**2 / (MW * L**2)
assert abs(ground(L, cells=400, hard=True)[0] - E_hard_at_L) < 1e-4

# Nonparabolicity: masses at the prescribed energy, tested by two-band levels
mw_E = MW * (1 + EX / GAP_W)
mb_E = MB * (1 - (V - EX) / GAP_B)
L_np_well = matched_width(mw=mw_E)
L_np = matched_width(mw=mw_E, mb=mb_E)
E_two_coarse = two_band_level(L_np, 200)
E_two = two_band_level(L_np, 400)
assert abs(E_two - EX) < 2e-4

# Other neglected effects, with rough inputs.
# Hard walls overstate the X confinement, most of all for Xxy, and with it
# the width change from the lowest X shift.
d_alas, m_long, m_trans = 10.0, 1.1, 0.20
conf_z = C * np.pi**2 / (m_long * d_alas**2)
conf_xy = C * np.pi**2 / (m_trans * d_alas**2)
mismatch, poisson_ratio, shear_potential = 0.0014, 0.85, 6.0
splitting = shear_potential * mismatch * (1 + poisson_ratio)
shift_z = conf_z + 2 * splitting / 3
shift_xy = conf_xy - splitting / 3
dL_X = matched_width(energy=EX + min(shift_z, shift_xy)) - L
offset_error = 0.03
dL_plus = matched_width(EX - offset_error, V - offset_error) - L
dL_minus = matched_width(EX + offset_error, V + offset_error) - L
warm_shift = 0.02
dL_warm = matched_width(energy=EX + warm_shift) - L
kT = const.k * 300 / const.e
mixing = 0.002
field_MV_cm = 0.02
field = field_MV_cm * 0.1
field_drop = field * (L + d_alas) / 2
stark = ground(L, field=field)[0] - ground(L)[0]
assert stark < 0 and abs(stark) < 0.05 * field_drop
sheet_cm2 = 1e11
fermi = 2 * np.pi * C * sheet_cm2 * 1e-14 / MW

print(f"Gaps GaAs G, AlAs G, AlAs X: {GAP_W}, {GAP_B}, {GAP_X} eV")
print(f"Valence offset: {VBO} eV")
print(f"Gamma barrier V: {V:.2f} eV; X edge E_X: {EX:.2f} eV")
print(f"Masses well, barrier: {MW}, {MB} m0")
print(f"hbar^2/(2 m0): {C:.6f} eV nm^2")
print(f"k: {k:.4f} 1/nm; kappa: {kappa:.4f} 1/nm")
print(f"Arctangent argument t: {t:.4f}; arctan t: {np.arctan(t):.4f} rad")
print(f"Hard-wall width: {L_hard:.3f} nm = {L_hard/MONOLAYER:.1f} monolayers")
print(f"Finite-barrier width: {L:.3f} nm = {L/MONOLAYER:.1f} monolayers")
print(f"Ratio hard/finite: {L_hard/L:.3f}")
print(f"Finite barrier, equal masses: {L_equal:.3f} nm")
print(f"Reduction by finite height: {L_hard-L_equal:.3f} nm")
print(f"Further reduction by mass step: {L_equal-L:.3f} nm")
print(f"Effective penetration per side delta: {delta:.3f} nm")
print(f"Decay length 1/kappa: {1/kappa:.3f} nm")
print(f"Numerical widths finite, hard: {L_num:.4f}, {L_hard_num:.4f} nm")
print(f"Mesh shift of finite width, 200 to 400: {L_num-L_coarse:.1e} nm")
print(f"dL/dE: {dL_dE:.2f} nm/eV; dE/dL: {1e3*slope:.1f} meV/nm")
print(f"Numerical dE/dL: {1e3*slope_num:.1f} meV/nm")
print(f"Monolayer: {MONOLAYER:.4f} nm; step {1e3*slope*MONOLAYER:.1f} meV")
print(f"Barrier probability: {100*p_barrier:.1f} %")
print(f"Level at {n_low} monolayers: {E_low:.4f} eV")
print(f"Level at {n_low+1} monolayers: {E_high:.4f} eV")
print(f"Hard-wall level at finite-barrier width: {E_hard_at_L:.3f} eV")
print(f"Masses at E_X well, barrier: {mw_E:.4f}, {mb_E:.4f} m0")
print(f"Width, nonparabolic well only: {L_np_well:.3f} nm")
print(f"Width, nonparabolic both layers: {L_np:.3f} nm")
print(f"Width change, nonparabolic both: {L_np-L:+.3f} nm")
print(f"Two-band level at that width: {E_two:.5f} eV")
print(f"Two-band mesh shift, 200 to 400: {1e3*(E_two-E_two_coarse):.1e} meV")
print(f"AlAs layer: {d_alas:.0f} nm; X masses {m_long}, {m_trans:.2f} m0")
print(f"Hard-wall X confinement Xz, Xxy: {1e3*conf_z:.1f}, {1e3*conf_xy:.1f} meV")
print(f"Strain inputs: mismatch {100*mismatch:.2f} %, "
      f"2C12/C11 {poisson_ratio}, shear potential {shear_potential} eV")
print(f"X strain splitting: {1e3*splitting:.1f} meV")
print(f"Hard-wall total X shifts Xz, Xxy: {1e3*shift_z:.1f}, {1e3*shift_xy:.1f} meV")
print(f"Width change from lowest hard-wall X shift: {dL_X:+.2f} nm")
print(f"Width change, offset +{offset_error} eV: {dL_plus:+.2f} nm")
print(f"Width change, offset -{offset_error} eV: {dL_minus:+.2f} nm")
print(f"Assumed X-edge rise to 300 K: {1e3*warm_shift:.0f} meV")
print(f"Width change at 300 K from X-edge rise alone: {dL_warm:+.2f} nm")
print(f"kT at 300 K: {1e3*kT:.1f} meV; as width {kT/abs(slope):.2f} nm")
print(f"Gamma-X mixing: {1e3*mixing:.0f} meV; "
      f"as width {mixing/abs(slope):.3f} nm")
print(f"Constant-mass Gamma amplitude factor across AlAs: {np.exp(-kappa*d_alas):.1e}")
print(f"Field: {field_MV_cm} MV/cm; centre-to-centre drop "
      f"{1e3*field_drop:.1f} meV")
print(f"Gamma Stark shift in that field: {1e3*stark:.4f} meV")
print(f"Fermi energy at {sheet_cm2:.0e} cm^-2: {1e3*fermi:.1f} meV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Gaps GaAs G, AlAs G, AlAs X: 1.52, 3.1, 2.24 eV
Valence offset: 0.53 eV
Gamma barrier V: 1.05 eV; X edge E_X: 0.19 eV
Masses well, barrier: 0.067, 0.15 m0
hbar^2/(2 m0): 0.038100 eV nm^2
k: 0.5780 1/nm; kappa: 1.8401 1/nm
Arctangent argument t: 1.4219; arctan t: 0.9579 rad
Hard-wall width: 5.435 nm = 19.2 monolayers
Finite-barrier width: 3.314 nm = 11.7 monolayers
Ratio hard/finite: 1.640
Finite barrier, equal masses: 3.915 nm
Reduction by finite height: 1.520 nm
Further reduction by mass step: 0.600 nm
Effective penetration per side delta: 1.060 nm
Decay length 1/kappa: 0.543 nm
Numerical widths finite, hard: 3.3143, 5.4350 nm
Mesh shift of finite width, 200 to 400: -1.5e-04 nm
dL/dE: -13.95 nm/eV; dE/dL: -71.7 meV/nm
Numerical dE/dL: -71.7 meV/nm
Monolayer: 0.2827 nm; step -20.3 meV
Barrier probability: 6.8 %
Level at 11 monolayers: 0.2056 eV
Level at 12 monolayers: 0.1846 eV
Hard-wall level at finite-barrier width: 0.511 eV
Masses at E_X well, barrier: 0.0754, 0.1084 m0
Width, nonparabolic well only: 3.214 nm
Width, nonparabolic both layers: 3.450 nm
Width change, nonparabolic both: +0.136 nm
Two-band level at that width: 0.19000 eV
Two-band mesh shift, 200 to 400: -6.8e-03 meV
AlAs layer: 10 nm; X masses 1.1, 0.20 m0
Hard-wall X confinement Xz, Xxy: 3.4, 18.8 meV
Strain inputs: mismatch 0.14 %, 2C12/C11 0.85, shear potential 6.0 eV
X strain splitting: 15.5 meV
Hard-wall total X shifts Xz, Xxy: 13.8, 13.6 meV
Width change from lowest hard-wall X shift: -0.18 nm
Width change, offset +0.03 eV: +0.45 nm
Width change, offset -0.03 eV: -0.35 nm
Assumed X-edge rise to 300 K: 20 meV
Width change at 300 K from X-edge rise alone: -0.26 nm
kT at 300 K: 25.9 meV; as width 0.36 nm
Gamma-X mixing: 2 meV; as width 0.028 nm
Constant-mass Gamma amplitude factor across AlAs: 1.0e-08
Field: 0.02 MV/cm; centre-to-centre drop 13.3 meV
Gamma Stark shift in that field: -0.0060 meV
Fermi energy at 1e+11 cm^-2: 3.6 meV
ALL CHECKS PASSED
```
